**Masses in the harmonic transition-state prefactor**

The program tests $\nu^*=\prod_i\nu_i/\prod_j\nu'_j=\nu_\ddagger\sqrt{\det K_0/|\det K_1|}$. Here $K_0$ and $K_1$ are the force-constant Hessians at minimum and saddle, $\nu_i$ and $\nu'_j$ are the real frequencies there, and $\nu_\ddagger$ is the modulus of the imaginary saddle frequency. It asserts the equality for random Hessians and masses, and the cancellation of the mass factor for networks free to translate. It also asserts the minimum principle for the dividing plane, the mass sensitivities, the quantum factors and the jump geometry. Linear trajectories and Boltzmann flux integrals test the rate from its definition. For a five-coordinate model of oxygen in a heavy host, the output gives a prefactor of 6.00 THz for oxygen-16 and 5.67 THz for oxygen-18. Their ratio, 1.059, equals the ratio of the unstable frequencies and lies below the square root of the mass ratio, 1.061, because host atoms share in the unstable mode. At 700 K the quantum factors raise the oxygen-16 rate by 2.6% and the isotope ratio to 1.062.

## Numerical check

```python
"""
Result under test: the harmonic transition-state prefactor
    nu* = prod(nu_i at minimum) / prod(real nu_j at saddle)
        = nu_u * sqrt(det K0 / |det K1|),
where K0, K1 are force-constant Hessians (no masses) at minimum and saddle,
and nu_u is the modulus of the imaginary frequency of the unstable mode.
Masses m enter only through nu_u.
Model: oxygen coordinates x (path), y, z (transverse); host coordinates
s (gate pushed along the path) and q (gate opening).
Internal units: nm, eV, atomic mass unit u; frequencies printed in THz.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, expm, null_space

rng = np.random.default_rng(7)
KB = const.k / const.e                                  # eV/K
RATE = np.sqrt(const.e / (1e-18 * const.atomic_mass))   # sqrt(eV/u)/nm in 1/s
THZ = RATE / (2 * np.pi * 1e12)

# Round model parameters
LATTICE = 0.330                  # nm
JUMP = LATTICE / 2               # nm
E0 = 1.20                        # eV, barrier with the gate held closed
KT_MIN, KT_SAD = 1000.0, 1400.0  # eV/nm^2, transverse force constants
KS, KQ = 1200.0, 1200.0          # eV/nm^2, host force constants
G_PUSH, F_OPEN = 15.0, 12.0      # eV/nm, couplings
M_O16, M_O18, M_HOST = 15.995, 17.999, 180.95
TEMP = 700.0                     # K


def energy(r):
    x, y, z, s, q = r
    theta = 2 * np.pi * x / JUMP
    gate = (1 - np.cos(theta)) / 2
    k_trans = KT_MIN + (KT_SAD - KT_MIN) * gate
    return (E0 * gate + 0.5 * k_trans * (y**2 + z**2)
            + 0.5 * KS * s**2 - G_PUSH * s * np.sin(theta)
            + 0.5 * KQ * q**2 - F_OPEN * q * gate)


def gradient(r, h=1e-5):
    steps = h * np.eye(5)
    return np.array([(energy(r + e) - energy(r - e)) / (2 * h) for e in steps])


def hessian(r, h=2e-5):
    e = h * np.eye(5)
    K = np.empty((5, 5))
    for i in range(5):
        for j in range(5):
            K[i, j] = (energy(r + e[i] + e[j]) - energy(r + e[i] - e[j])
                       - energy(r - e[i] + e[j])
                       + energy(r - e[i] - e[j])) / (4 * h * h)
    return (K + K.T) / 2


def squared_frequencies(K, m):
    return np.linalg.eigvalsh(K / np.sqrt(np.outer(m, m)))


def frequencies(K, m):
    """Frequencies in THz; an imaginary one is returned as negative."""
    w2 = squared_frequencies(K, m)
    return np.sign(w2) * np.sqrt(np.abs(w2)) * THZ


def product_prefactor(K0, K1, m):
    return np.prod(frequencies(K0, m)) / np.prod(frequencies(K1, m)[1:])


def unstable_mode(K1, m):
    """|imaginary frequency| in THz and Cartesian vector, e.M.e = 1."""
    lam, vec = eigh(K1, np.diag(m))
    return np.sqrt(-lam[0]) * THZ, vec[:, 0]


def determinant_prefactor(K0, K1, m):
    ratio = np.linalg.det(K0) / abs(np.linalg.det(K1))
    return unstable_mode(K1, m)[0] * np.sqrt(ratio)


def plane_prefactor(n, K0, K1, m):
    """Flux prefactor in THz through the plane n.u = 0 at the saddle."""
    restricted = np.linalg.det(K1) * (n @ np.linalg.solve(K1, n))
    return THZ * np.sqrt(np.sum(n**2 / m) * np.linalg.det(K0) / restricted)


# --- Random Hessians: frequency products against determinants
def random_hessian(size, negative):
    Q = np.linalg.qr(rng.normal(size=(size, size)))[0]
    values = rng.uniform(300, 2000, size)
    if negative:
        values[0] *= -1
    return (Q * values) @ Q.T


R0, R1 = random_hessian(9, False), random_hessian(9, True)
mass_free_part = []
for trial in range(20):
    m = 10 ** rng.uniform(0, 2.3, 9)
    a = product_prefactor(R0, R1, m)
    assert np.isclose(a, determinant_prefactor(R0, R1, m), rtol=1e-8)
    mass_free_part.append(a / abs(frequencies(R1, m)[0]))
assert np.ptp(mass_free_part) < 1e-8 * np.mean(mass_free_part)

# --- Uniform translation: zero mode removed at both points
def network():
    W = np.triu(rng.uniform(200, 900, (6, 6)), 1)
    W = W + W.T
    return np.diag(W.sum(axis=1)) - W


def without_zero(values):
    return np.sort(np.delete(values, np.argmin(np.abs(values))))


N0, N1 = network(), network()
bond = np.array([1.0, -1.0, 0, 0, 0, 0])
N1 = N1 - 2 / (bond @ np.linalg.pinv(N1) @ bond) * np.outer(bond, bond)
for trial in range(10):
    m = rng.uniform(5, 200, 6)
    w0 = without_zero(squared_frequencies(N0, m))
    w1 = without_zero(squared_frequencies(N1, m))
    assert w1[0] < 0 < w1[1]
    k0 = without_zero(np.linalg.eigvalsh(N0))
    k1 = without_zero(np.linalg.eigvalsh(N1))
    left = np.prod(w0) / np.prod(w1[1:])
    right = -w1[0] * np.prod(k0) / abs(np.prod(k1))
    assert np.isclose(left, right, rtol=1e-7)

# --- Stationary points and Hessians of the model
r_min = np.zeros(5)
r_sad = np.array([JUMP / 2, 0, 0, 0, F_OPEN / KQ])
assert np.max(np.abs(gradient(r_min))) < 1e-6
assert np.max(np.abs(gradient(r_sad))) < 1e-6
barrier = energy(r_sad) - energy(r_min)
assert np.isclose(barrier, E0 - F_OPEN**2 / (2 * KQ))
K0, K1 = hessian(r_min), hessian(r_sad)
wave = 2 * np.pi / JUMP
A0 = np.diag([E0 * wave**2 / 2, KT_MIN, KT_MIN, KS, KQ])
A1 = np.diag([-(E0 - F_OPEN**2 / KQ) * wave**2 / 2, KT_SAD, KT_SAD, KS, KQ])
A0[0, 3] = A0[3, 0] = -G_PUSH * wave
A1[0, 3] = A1[3, 0] = G_PUSH * wave
assert np.allclose(K0, A0, rtol=1e-5, atol=1e-3)
assert np.allclose(K1, A1, rtol=1e-5, atol=1e-3)
assert np.linalg.eigvalsh(K0)[0] > 0
assert np.sum(np.linalg.eigvalsh(K1) < 0) == 1


def relaxed_profile(x):
    theta = 2 * np.pi * x / JUMP
    gate = (1 - np.cos(theta)) / 2
    return energy((x, 0.0, 0.0, G_PUSH * np.sin(theta) / KS,
                   F_OPEN * gate / KQ))


assert np.all(np.diff(relaxed_profile(np.linspace(0, JUMP / 2, 300))) > 0)

m16 = np.array([M_O16] * 3 + [M_HOST] * 2)
m18 = np.array([M_O18] * 3 + [M_HOST] * 2)
m_heavy_host = np.array([M_O16] * 3 + [1.1 * M_HOST] * 2)
nu16 = product_prefactor(K0, K1, m16)
nu18 = product_prefactor(K0, K1, m18)
nu_heavy_host = product_prefactor(K0, K1, m_heavy_host)
for m, nu in ((m16, nu16), (m18, nu18), (m_heavy_host, nu_heavy_host)):
    assert np.isclose(nu, determinant_prefactor(K0, K1, m), rtol=1e-8)

# --- Restricted determinant and minimum principle for the plane
nu_u, mode = unstable_mode(K1, m16)
accepted = 0
for trial in range(500):
    n = rng.normal(size=5)
    n /= np.linalg.norm(n)
    B = null_space(n[None, :])
    direct = np.linalg.det(B.T @ K1 @ B)
    inverse_form = n @ np.linalg.solve(K1, n)
    assert np.isclose(direct, np.linalg.det(K1) * inverse_form,
                      rtol=1e-6, atol=1e-9 * abs(np.linalg.det(K1)))
    if inverse_form < 0:
        accepted += 1
        assert plane_prefactor(n, K0, K1, m16) >= nu16 * (1 - 1e-9)
assert accepted > 10
best_n = m16 * mode
best_n /= np.linalg.norm(best_n)
assert np.isclose(plane_prefactor(best_n, K0, K1, m16), nu16, rtol=1e-8)

# --- Linear trajectories started on the plane x = JUMP/2
n_x = np.eye(5)[0]
nu_plane = plane_prefactor(n_x, K0, K1, m16)


def transmission(n, samples=300000):
    """Net forward flux over one-way flux, from propagated trajectories."""
    B = null_space(n[None, :])
    cov = B @ np.linalg.inv(B.T @ K1 @ B) @ B.T
    val, vec = np.linalg.eigh(cov)
    root = vec * np.sqrt(np.clip(val, 0, None))
    u = rng.normal(size=(samples, 5)) @ root.T
    v = rng.normal(size=(samples, 5)) / np.sqrt(m16)
    flow = np.block([[np.zeros((5, 5)), np.eye(5)],
                     [-K1 / m16[:, None], np.zeros((5, 5))]])
    duration = 12 / (2 * np.pi * nu_u / (2 * np.pi * THZ)) / 1.0
    final = np.hstack([u, v]) @ expm(flow * duration).T
    forward = final[:, :5] @ n > 0
    vn = v @ n
    return np.sum(vn * forward) / np.sum(np.clip(vn, 0, None))


kappa_x = transmission(n_x)
kappa_best = transmission(best_n)
assert abs(kappa_x - nu16 / nu_plane) < 0.012     # sampling noise
assert abs(kappa_best - 1) < 0.002                # no recrossing

# --- Boltzmann flux on the nonlinear potential, y = z = q = 0 clamped
pair = np.ix_([0, 3], [0, 3])
C0 = K0[pair]
C1 = hessian(np.array([JUMP / 2, 0, 0, 0, 0]))[pair]
m_pair = m16[[0, 3]]
n2 = m_pair * unstable_mode(C1, m_pair)[1]
n2 /= np.linalg.norm(n2)


def flux_prefactor_clamped(T):
    kT = KB * T
    x = np.linspace(-JUMP / 2, JUMP / 2, 1001)
    s = np.linspace(-0.05, 0.05, 1001)
    X, S = np.meshgrid(x, s, indexing="ij")
    well = np.sum(np.exp(-energy((X, 0, 0, S, 0)) / kT))
    well *= (x[1] - x[0]) * (s[1] - s[0])
    t = np.linspace(-0.06, 0.06, 4001)
    V = energy((JUMP / 2 - n2[1] * t, 0, 0, n2[0] * t, 0))
    plane = np.sum(np.exp(-(V - E0) / kT)) * (t[1] - t[0])
    speed = np.sqrt(kT * np.sum(n2**2 / m_pair) / (2 * np.pi))
    return speed * plane / well * RATE / 1e12


harmonic2 = product_prefactor(C0, C1, m_pair)
flux100 = flux_prefactor_clamped(100.0)
dev100 = abs(flux100 / harmonic2 - 1)
dev50 = abs(flux_prefactor_clamped(50.0) / harmonic2 - 1)
assert dev100 < 0.01 and dev50 < 0.7 * dev100

# --- Anharmonicity of the full model through the plane x = JUMP/2
def flux_prefactor_full(T):
    """Host and transverse coordinates are Gaussian at each fixed x."""
    kT = KB * T
    x = np.linspace(-JUMP / 2, JUMP / 2, 8001)
    gate = (1 - np.cos(2 * np.pi * x / JUMP)) / 2
    k_trans = KT_MIN + (KT_SAD - KT_MIN) * gate
    well = np.sum(np.exp(-relaxed_profile(x) / kT) / k_trans) * (x[1] - x[0])
    speed = np.sqrt(kT / (2 * np.pi * M_O16))
    return speed / KT_SAD / well * RATE / 1e12


assert abs(flux_prefactor_full(70.0) / nu_plane - 1) < 0.01
anharmonic = flux_prefactor_full(TEMP) / nu_plane

# --- Mass sensitivities against kinetic-energy shares
share = m16 * mode**2
assert np.isclose(share.sum(), 1)
for i in range(5):
    up, down = m16.copy(), m16.copy()
    up[i] *= np.exp(1e-3)
    down[i] *= np.exp(-1e-3)
    slope = np.log(product_prefactor(K0, K1, up)
                   / product_prefactor(K0, K1, down)) / 2e-3
    assert abs(slope + share[i] / 2) < 1e-5
share_O = share[:3].sum()
exponent = np.log(nu16 / nu18) / np.log(M_O18 / M_O16)

# --- Quantum vibration and parabolic-barrier tunnelling
def half_quanta(K, m, T):
    return const.h * np.abs(frequencies(K, m)) * 1e12 / (2 * const.k * T)


def quantum_factor(m, T):
    x0, x1 = half_quanta(K0, m, T), half_quanta(K1, m, T)
    assert x1[0] < np.pi
    vibration = np.prod(np.sinh(x0) / x0) / np.prod(np.sinh(x1[1:]) / x1[1:])
    return vibration, x1[0] / np.sin(x1[0])


x_test = half_quanta(K1, m16, TEMP)[0]
levels = np.sum(np.exp(-(2 * np.arange(400) + 1) * x_test))
assert np.isclose(levels, 1 / (2 * np.sinh(x_test)))
through = quad(lambda t: 2 * x_test * np.exp(-2 * x_test * t)
               / (1 + np.exp(-2 * np.pi * t)), -20, 60,
               points=[0.0], limit=300)[0]
assert np.isclose(through, x_test / np.sin(x_test), rtol=1e-6)


def trace_correction(m, T):
    scale = const.hbar * RATE / (const.k * T)
    return scale**2 * np.sum((np.diag(K0) - np.diag(K1)) / m) / 24


assert np.isclose(np.log(np.prod(quantum_factor(m16, 3000.0))),
                  trace_correction(m16, 3000.0), rtol=0.01)
vib16, tun16 = quantum_factor(m16, TEMP)
vib18, tun18 = quantum_factor(m18, TEMP)
quantum_ratio = nu16 * vib16 * tun16 / (nu18 * vib18 * tun18)
crossover = const.h * nu_u * 1e12 / (2 * np.pi * const.k)

# --- Diffusion on octahedral sites of bcc, coordinates in half lattice units
tensor = np.zeros((3, 3))
site_count = 0
for site in np.ndindex(2, 2, 2):
    if len(set(site)) == 1:
        continue                                   # host atom
    jumps = [sign * axis for axis in np.eye(3, dtype=int) for sign in (1, -1)
             if len(set((np.array(site) + sign * axis) % 2)) > 1]
    assert len(jumps) == 4 and np.all(np.sum(jumps, axis=0) == 0)
    tensor += sum(np.outer(j, j) for j in jumps) * JUMP**2 / 2
    site_count += 1
tensor /= site_count
assert np.allclose(tensor, np.eye(3) * LATTICE**2 / 6)
boltzmann = np.exp(-barrier / (KB * TEMP))
gamma16 = nu16 * 1e12 * boltzmann
D0 = tensor[0, 0] * 1e-14 * nu16 * 1e12
D16 = D0 * boltzmann
D18 = D16 * nu18 / nu16

# --- Output
def row(values, digits=3):
    return " ".join(f"{v:.{digits}f}" for v in values)


f0_16, f1_16 = frequencies(K0, m16), frequencies(K1, m16)
f0_18, f1_18 = frequencies(K0, m18), frequencies(K1, m18)
print(f"lattice constant, jump length: {LATTICE:.3f}, {JUMP:.3f} nm")
print(f"E0: {E0:.2f} eV; temperature: {TEMP:.0f} K")
print(f"k0, k1 transverse: {KT_MIN:.0f}, {KT_SAD:.0f} eV/nm^2")
print(f"ks, kq host: {KS:.0f}, {KQ:.0f} eV/nm^2")
print(f"couplings g, f: {G_PUSH:.0f}, {F_OPEN:.0f} eV/nm")
print(f"masses O-16, O-18, host: {M_O16}, {M_O18}, {M_HOST} u")
print(f"gate opening at saddle: {r_sad[4]:.4f} nm")
print(f"barrier E: {barrier:.3f} eV; E/kT: {barrier / (KB * TEMP):.2f}")
print(f"K0 xx, xs: {K0[0, 0]:.1f}, {K0[0, 3]:.1f} eV/nm^2")
print(f"K1 xx, xs: {K1[0, 0]:.1f}, {K1[0, 3]:.1f} eV/nm^2")
print(f"det K0: {np.linalg.det(K0):.4e} (eV/nm^2)^5")
print(f"det K1: {np.linalg.det(K1):.4e} (eV/nm^2)^5")
root_ratio = np.sqrt(np.linalg.det(K0) / abs(np.linalg.det(K1)))
print(f"sqrt(det K0/|det K1|): {root_ratio:.5f}")
print("negative sign below marks an imaginary frequency")
print("O-16 minimum, THz:", row(f0_16))
print("O-16 saddle, THz:", row(f1_16))
print("O-18 minimum, THz:", row(f0_18))
print("O-18 saddle, THz:", row(f1_18))
print(f"minimum product ratio 16/18: {np.prod(f0_16) / np.prod(f0_18):.5f}")
print("real saddle product ratio 16/18: "
      f"{np.prod(f1_16[1:]) / np.prod(f1_18[1:]):.5f}")
print(f"unstable frequency ratio 16/18: {f1_16[0] / f1_18[0]:.5f}")
print(f"prefactor O-16: {nu16:.4f} THz")
print(f"prefactor O-18: {nu18:.4f} THz")
print(f"prefactor O-16, host mass +10%: {nu_heavy_host:.4f} THz")
print(f"prefactor ratio 16/18: {nu16 / nu18:.5f}")
print(f"sqrt(mass ratio 18/16): {np.sqrt(M_O18 / M_O16):.5f}")
print(f"oxygen share of unstable kinetic energy: {share_O:.4f}")
print(f"effective mass exponent: {exponent:.4f}")
print(f"jump rate per channel, O-16: {gamma16:.3e} 1/s")
print(f"D0, O-16: {D0:.3e} cm^2/s")
print(f"D at {TEMP:.0f} K, O-16: {D16:.3e} cm^2/s")
print(f"D at {TEMP:.0f} K, O-18: {D18:.3e} cm^2/s")
print(f"prefactor through plane x=d/2: {nu_plane:.4f} THz")
print(f"its transmission, formula: {nu16 / nu_plane:.4f}")
print(f"its transmission, trajectories: {kappa_x:.4f}")
print(f"best-plane transmission, trajectories: {kappa_best:.4f}")
print(f"clamped model, harmonic prefactor: {harmonic2:.4f} THz")
print(f"clamped model, flux at 100 K: {flux100:.4f} THz")
print(f"clamped deviation at 100 K, 50 K: {dev100:.2e}, {dev50:.2e}")
print(f"untilted-plane anharmonic flux factor at {TEMP:.0f} K: {anharmonic:.4f}")
print(f"quantum vibration factor, O-16: {vib16:.4f}")
print(f"tunnelling factor, O-16: {tun16:.4f}")
print(f"total quantum factor, O-16: {vib16 * tun16:.4f}")
print(f"trace estimate of its logarithm: {trace_correction(m16, TEMP):.4f}")
print(f"rate ratio 16/18 with quantum factors: {quantum_ratio:.5f}")
print(f"tunnelling crossover temperature: {crossover:.1f} K")
print("finished without a failed check")
```

Running it gives:

```
lattice constant, jump length: 0.330, 0.165 nm
E0: 1.20 eV; temperature: 700 K
k0, k1 transverse: 1000, 1400 eV/nm^2
ks, kq host: 1200, 1200 eV/nm^2
couplings g, f: 15, 12 eV/nm
masses O-16, O-18, host: 15.995, 17.999, 180.95 u
gate opening at saddle: 0.0100 nm
barrier E: 1.140 eV; E/kT: 18.90
K0 xx, xs: 870.0, -571.2 eV/nm^2
K1 xx, xs: -783.0, 571.2 eV/nm^2
det K0: 8.6135e+14 (eV/nm^2)^5
det K1: -2.9774e+15 (eV/nm^2)^5
sqrt(det K0/|det K1|): 0.53786
negative sign below marks an imaginary frequency
O-16 minimum, THz: 3.271 4.026 11.766 12.361 12.361
O-16 saddle, THz: -11.155 4.026 4.582 14.626 14.626
O-18 minimum, THz: 3.262 4.026 11.122 11.653 11.653
O-18 saddle, THz: -10.537 4.026 4.573 13.788 13.788
minimum product ratio 16/18: 1.19370
real saddle product ratio 16/18: 1.12757
unstable frequency ratio 16/18: 1.05865
prefactor O-16: 5.9998 THz
prefactor O-18: 5.6674 THz
prefactor O-16, host mass +10%: 5.9907 THz
prefactor ratio 16/18: 1.05865
sqrt(mass ratio 18/16): 1.06080
oxygen share of unstable kinetic energy: 0.9671
effective mass exponent: 0.4829
jump rate per channel, O-16: 3.720e+04 1/s
D0, O-16: 1.089e-03 cm^2/s
D at 700 K, O-16: 6.751e-12 cm^2/s
D at 700 K, O-18: 6.377e-12 cm^2/s
prefactor through plane x=d/2: 6.8287 THz
its transmission, formula: 0.8786
its transmission, trajectories: 0.8791
best-plane transmission, trajectories: 1.0000
clamped model, harmonic prefactor: 8.4813 THz
clamped model, flux at 100 K: 8.4907 THz
clamped deviation at 100 K, 50 K: 1.10e-03, 5.65e-04
untilted-plane anharmonic flux factor at 700 K: 1.0145
quantum vibration factor, O-16: 1.0014
tunnelling factor, O-16: 1.0248
total quantum factor, O-16: 1.0262
trace estimate of its logarithm: 0.0255
rate ratio 16/18 with quantum factors: 1.06174
tunnelling crossover temperature: 85.2 K
finished without a failed check
```
